# Static Fan Denominators and the Infrared Divergence of Polar Zero-Point Shifts

Suppose the zero-point shift of a polar semiconductor's band edge is computed by summing over phonon wavevectors, and the phonon frequency is left out of the energy denominators because it is small compared with the band gap. On a coarse grid the answer looks reasonable. On a finer grid it is larger, and it keeps growing in proportion to the linear number of grid points. No converged number exists, and a value quoted from one grid reports the grid spacing. The relevant comparison is between the phonon energy and the kinetic energy of the intermediate electron, which goes to zero at long wavelength.

Consider one electron at the minimum of an isotropic, nondegenerate band with kinetic energy $q^2/2m$, in an otherwise empty band of a three-dimensional crystal of volume $V$. It couples to one longitudinal optical (LO) mode of fixed frequency $\omega$. Formulas are in Hartree atomic units, so $\hbar=e=1$. Let $\varepsilon_\infty$ be the dielectric constant with the ions clamped, $\varepsilon_0$ the static one, and

$$\kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0},\qquad p=\sqrt{2m\omega},\qquad \alpha=\kappa\sqrt{\frac{m}{2\omega}} .$$

At the wavevector $p$ the kinetic energy equals $\omega$. The definitions give $\alpha\omega=\kappa\sqrt{m\omega/2}=\kappa p/2$.

The coupling strength follows from electrostatics. For fixed unit charges at $\mathbf r_j$ write $\rho_{\mathbf q}=\sum_j e^{i\mathbf q\cdot\mathbf r_j}$ and

$$H=\sum_{\mathbf q}\left[\omega b^\dagger_{\mathbf q}b_{\mathbf q}+g_{\mathbf q}\rho_{\mathbf q}b_{\mathbf q}+g^*_{\mathbf q}\rho^*_{\mathbf q}b^\dagger_{\mathbf q}\right].$$

Completing the square lowers the energy by $\sum_{\mathbf q}|g_{\mathbf q}|^2|\rho_{\mathbf q}|^2/\omega$. For two charges a distance $\mathbf r$ apart, $|\rho_{\mathbf q}|^2=2+2\cos\mathbf q\cdot\mathbf r$, so their interaction changes by $-\sum_{\mathbf q}(2|g_{\mathbf q}|^2/\omega)\cos\mathbf q\cdot\mathbf r$. This must turn the interaction screened by $\varepsilon_\infty$ into the one screened by $\varepsilon_0$, a change of $-4\pi\kappa/(Vq^2)$ in each Fourier component. Hence

$$|g_{\mathbf q}|^2=\frac{2\pi\kappa\omega}{Vq^2}. \tag{1}$$

Now let the electron move. At zero temperature it can emit a virtual phonon $\mathbf q$ and recoil to $-\mathbf q$. The intermediate state lies $q^2/2m+\omega$ above the initial one, so second-order perturbation theory gives

$$S=-\sum_{\mathbf q}\frac{|g_{\mathbf q}|^2}{q^2/2m+\omega}. \tag{2}$$

This is the intraband Fan shift. Dropping $\omega$ from its denominator, while keeping it in $|g_{\mathbf q}|^2$, defines

$$S_{\rm st}=-\sum_{\mathbf q}\frac{|g_{\mathbf q}|^2}{q^2/2m}. \tag{3}$$

Equation (3) has a definite physical meaning. Freeze the ions in a configuration drawn from their zero-point distribution. The electron then sees a static potential $\sum_{\mathbf q}W_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$, where $W_{\mathbf q}=g_{\mathbf q}b_{\mathbf q}+g^*_{-\mathbf q}b^\dagger_{-\mathbf q}$ contains only ionic coordinates. In the phonon vacuum the term $b_{-\mathbf q}b^\dagger_{-\mathbf q}$ alone survives in $\langle W^\dagger_{\mathbf q}W_{\mathbf q}\rangle$, which is therefore $|g_{\mathbf q}|^2$. Each frozen configuration shifts the edge, to second order, by $-\sum_{\mathbf q}|W_{\mathbf q}|^2/(q^2/2m)$, and the average is (3). The approximation thus assumes that the electron adjusts before the ions move. That requires $q^2/2m\gg\omega$, or $q\gg p$, and fails for the long waves to which a polar crystal couples most strongly.

To evaluate both sums, replace $\sum_{\mathbf q}$ by $V\int d^3q/(2\pi)^3$. For any function $F(q)$,

$$\sum_{\mathbf q}|g_{\mathbf q}|^2F(q)=\frac{1}{8\pi^3}\int4\pi q^2\,\frac{2\pi\kappa\omega}{q^2}F(q)\,dq=\frac{\kappa\omega}{\pi}\int F(q)\,dq. \tag{4}$$

The volume element cancels the $q^{-2}$ of the coupling, so the denominator alone decides what happens at small $q$. Keep wavevectors between an infrared cutoff $q_c$ and an upper limit $Q$. With $\omega$ retained, $q^2/2m+\omega=\omega(1+q^2/p^2)$, and substituting $q=px$ gives

$$S=-\frac{\kappa p}{\pi}\int_{q_c/p}^{Q/p}\frac{dx}{1+x^2}
=-\frac{2\alpha\omega}{\pi}\left[\arctan\frac Qp-\arctan\frac{q_c}{p}\right]. \tag{5}$$

For $q_c\to0$ and $Q\to\infty$ the bracket is $\pi/2$ and $S=-\alpha\omega$. With $\omega$ dropped, $F=2m/q^2$ and $2m\omega=p^2$, so

$$S_{\rm st}=-\frac{\kappa p^2}{\pi}\int_{q_c}^{Q}\frac{dq}{q^2}
=-\frac{2\alpha\omega}{\pi}\,p\left(\frac1{q_c}-\frac1Q\right). \tag{6}$$

At fixed $Q$ the static shift diverges as $-\kappa p^2/(\pi q_c)$. The integrand of (5) levels off below $p$, while that of (6) continues to rise as $q^{-2}$. For $q_c\gg p$ the two agree at leading order, because then $\arctan(Q/p)-\arctan(q_c/p)\simeq p/q_c-p/Q$.

The leading divergence does not depend on the band being parabolic at large $q$. Near an isotropic minimum, suppose the coupling amplitude expands as an odd function of direction over $q$ plus an even constant, and the band energy as $q^2/2m$ plus a cubic term. The first correction to the $q^{-4}$ integrand is then of order $q^{-3}$ and odd under $\mathbf q\to-\mathbf q$, so it cancels over a spherical shell. The next is of order $q^{-2}$, which the volume element makes integrable. Short-range physics therefore changes the finite part and leaves the coefficient of $1/q_c$ alone.

The Debye–Waller term, the first-order effect of the potential's second derivative with respect to displacement, does not cancel the pole either. In the rigid-ion approximation it is the mean-square displacement of each ion times a cell-periodic expectation value in the edge state. Resolved into optical modes, it depends on $\mathbf q$ through bounded polarization vectors and has no small electronic denominator, so its sum converges at small $q$.

The same reasoning covers the top of a filled nondegenerate band. A hole there has kinetic energy $q^2/2m$ and is lowered by $\alpha\omega$, which on the electron energy scale raises the band edge by $\alpha\omega$. The static version diverges upward.

In practice the infrared cutoff comes from a grid. Take a cubic period $L$, wavevectors $\mathbf q=2\pi\mathbf n/L$ with integer $\mathbf n$, and omit $\mathbf n=0$. With a prime marking that omission, (3) becomes

$$S_{\rm st}=-\frac{2\pi\kappa\omega}{L^3}\,2m\left(\frac{L}{2\pi}\right)^4\sum_{\mathbf n}{}'\frac1{n^4}
=-\frac{\kappa p^2S_4}{8\pi^3}L,\qquad S_4=\sum_{\mathbf n}{}'\frac1{n^4}. \tag{7}$$

This is for an unlimited range of $q$. A finite zone removes a part that tends to a constant as the grid is refined. Comparison with $-\kappa p^2/(\pi q_c)$ gives the effective cutoff $q_c=8\pi^2/(S_4L)$.

The sum (2) on the same grid converges, and its error can be found. Since $2m\omega=p^2$, partial fractions give

$$S_L=-\frac{2\pi\kappa}{L^3}\sum_{\mathbf q}{}'\frac{p^2}{q^2(q^2+p^2)}
=-\frac{2\pi\kappa}{L^3}\sum_{\mathbf q}{}'\left[\frac1{q^2}-\frac1{q^2+p^2}\right]. \tag{8}$$

Each piece diverges at large $q$, so damp both with the same Gaussian and compare each with its integral. For the first define $T_2(s)=\sum'e^{-sn^2}/n^2$. Poisson summation gives $\sum e^{-sn^2}=(\pi/s)^{3/2}$ over all $\mathbf n$, apart from terms of order $e^{-\pi^2/s}$. Removing $\mathbf n=0$ gives $dT_2/ds=-(\pi/s)^{3/2}+1$, and integration yields

$$T_2(s)=2\pi^{3/2}s^{-1/2}+C+s. \tag{9}$$

The first term is the integral, so as $s\to0$ the sum differs from it by the constant $C$. Similarly, $T_4(s)=\sum'e^{-sn^2}/n^4$ obeys $dT_4/ds=-T_2$, whence $S_4=T_4(s)+4\pi^{3/2}s^{1/2}+Cs+s^2/2$. These rapidly convergent expressions give $S_4=16.5323$ and $C=-8.9136$.

In physical wavevectors the first piece of (8) differs from its integral by $CL^2/4\pi^2$. The second is smooth at $q=0$. Its full sum equals its integral up to terms of order $e^{-pL}$, so the primed sum falls short by the missing value $1/p^2$. The minus sign in (8) turns this shortfall into $+1/p^2$, and

$$S_L+\alpha\omega=-\frac{\kappa C}{2\pi L}-\frac{2\pi\kappa}{p^2L^3}, \tag{10}$$

apart from the exponentially small terms, which are negligible only for $pL\gg1$. With the parameters used below, (10) is good to 0.1 meV at $pL=6.5$ and fails entirely at $pL=1.8$. Because $C<0$, the leading error is positive: the grid shift is too shallow and approaches its limit as $1/L$. Keeping the frequency cures the divergence, but the omitted point still makes convergence slow.

For numbers, take rough typical parameters in the regime of the GaN conduction band edge: $m=0.20$, an LO energy of 92 meV, $\varepsilon_\infty=5.3$ and $\varepsilon_0=9.5$. Then $\kappa=1/5.3-1/9.5=0.0834$, $\alpha=0.454$ and $1/p=1.44$ nm. The full shift is

$$-\alpha\omega=-0.4537\times92.0\ {\rm meV}=-41.7\ {\rm meV}=-0.00153\ {\rm Ha}.$$

A sphere holding one state per formula unit of volume 0.0228 nm³ has $Q=13.75$ nm⁻¹. Stopping there changes the shift to $-40.4$ meV. With this $Q$ and $q_c=0.1p$, equation (5) gives $-37.75$ meV. Equation (6) gives $-(2\times41.74/\pi)(10-0.6949/13.746)=-264$ meV. At $q_c=0.01p$ the values are $-40.1$ and $-2656$ meV.

The grid sums use a cubic model cell with the volume of one formula unit, with edge $a=0.2836$ nm, and $L=Na$ for an $N\times N\times N$ grid.

| $N$ | $L$ (nm) | $\omega$ kept (meV) | $\omega$ dropped (meV) |
|---|---|---|---|
| 9 | 2.55 | −8.1 | −8.5 |
| 17 | 4.82 | −15.1 | −17.3 |
| 33 | 9.36 | −24.0 | −34.8 |
| 65 | 18.43 | −31.4 | −69.9 |
| 129 | 36.58 | −35.7 | −140.0 |

The two columns nearly agree on the coarsest grid, where even the smallest wavevector, $2\pi/L=2.46$ nm⁻¹, is well above $p=0.695$ nm⁻¹. That agreement says nothing about convergence, since both values are far from $-41.7$ meV. From $N=65$ to 129 the static shift doubles. Its slope is $-3.866$ meV/nm, as (7) predicts. A periodic model tests whether this slope survives a change at large $q$: replace $q^2$ in both the coupling and the band by $2\sum_i(1-\cos q_ia)/a^2$, which reduces to $q^2$ at long wavelength. Its slope is $-3.867$ meV/nm.

The retained-frequency value at $N=129$ is accounted for term by term. The leading error in (10) is $+4.66$ meV, so removing it from $-35.73$ gives $-40.39$ meV. The integral outside the cubic zone adds $-1.38$ meV, for a total of $-41.77$ meV. The last term of (10) is $-2\alpha\omega\,2\pi/(pL)^3$. With $pL=0.6949\times36.58=25.4$ it equals $-0.03$ meV, and removing it recovers $-41.74$ meV.

A static calculation can also hit the right number by accident. For $Q\to\infty$, equating (6) to $-\alpha\omega$ gives $q_c=2p/\pi$, which corresponds to $L=10.8$ nm here. At that length the static curve for an unlimited range of $q$ crosses the correct value and continues downward. With the finite zone of the table the crossing lies near 11.2 nm. Agreement at one grid size is no evidence for the approximation.

Nor does the divergence mean that the true edge falls without limit, or that an electron in a frozen lattice has the energy (3). By (4), the mean-square frozen potential is $\sum_{\mathbf q}|g_{\mathbf q}|^2=\kappa\omega Q/\pi$, to which the longest waves contribute almost nothing. They dominate (3) because second-order theory divides by their vanishing kinetic energy. For the lowest grid mode, $q=2\pi/L$, the root-mean-square amplitude from (1) is $\sqrt{\kappa\omega/(2\pi L)}$, and the kinetic energy is $2\pi^2/(mL^2)$. Their ratio grows as $L^{3/2}$, whereas perturbation theory needs it small. It reaches one at $L=31.8$ nm. In a single standing wave with this ratio equal to one, the frozen eigenvalue found by diagonalization is 0.535 of its second-order estimate. The static entry at $N=129$ is therefore not a reliable frozen-lattice eigenvalue, quite apart from its neglect of ionic motion.

Temperature makes the two treatments differ further. Let $n$ be the thermal occupation of the LO mode. The frozen mean-square amplitude acquires a factor $2n+1$, so the static shift keeps its divergence with a larger coefficient. In the dynamical theory emission acquires $n+1$, while absorption leads to an intermediate state at $q^2/2m-\omega$ and contributes

$$\frac{2\alpha\omega n}{\pi}\int_0^\infty\frac{dx}{1-x^2+i0^+}. \tag{11}$$

The principal value vanishes, because the antiderivative $\tfrac12\ln|(1+x)/(1-x)|$ is zero at both limits and its divergences on the two sides of $x=1$ cancel. The imaginary part is $-\pi\int_0^\infty\delta(1-x^2)\,dx=-\pi/2$. To this order the edge lies at $-(n+1)\alpha\omega$, with half-width $n\alpha\omega$ from real absorption. At 400 K, $n=0.0745$, so the shift is $-44.85$ meV and the half-width 3.1 meV. The static factor is $2n+1=1.149$.

Second-order theory with the frequency kept is adequate at this coupling. Write $D_i=q_i^2/2m+\omega$ and $D_{12}=|\mathbf q_1+\mathbf q_2|^2/2m+2\omega$. Two virtual phonons can be absorbed in either order, so the fourth-order energy is

$$E_4=-\sum_{\mathbf q_1,\mathbf q_2}|g_1|^2|g_2|^2\left[\frac1{D_1^2D_{12}}+\frac1{D_1D_2D_{12}}\right]+\alpha\omega\sum_{\mathbf q}\frac{|g_{\mathbf q}|^2}{D^2}. \tag{12}$$

The last sum is the leading-order mean number of virtual phonons. By (4) it equals $(2\alpha/\pi)\int_0^\infty dx/(1+x^2)^2=\alpha/2=0.227$. Numerical integration of (12) gives $E_4=-0.0159\,\alpha^2\omega=-0.30$ meV.

For GaN the parabolic band can be a larger source of error. The model includes wavevectors up to $Q$, where $q^2/2m$ has no relation to the actual band. Replacing the kinetic energy $E$ by the solution of $E(1+E/E_g)=q^2/2m$, with a rough gap $E_g=3.4$ eV and the same $Q$, deepens the shift by 15%. The integrand now falls only as $1/q$, so this figure depends on the limit: it is 9% at $Q/2$ and 21% at $2Q$. This estimate leaves the Bloch-function overlap at one. The actual overlap is smaller at finite $q$ and weakens the intraband shift. The two-band squared overlap $(E_g+E)/(E_g+2E)$ reduces the change to about 3%, so the 15% shows the sensitivity to the band shape and is not a correction to apply. Masses of 0.19 and 0.21 along and across the axis, instead of 0.20, change the retained-frequency shift by 0.8% and the static coefficient by 1.5%. The former averages $\sqrt{m(\hat{\mathbf q})}$ over directions, the latter $m(\hat{\mathbf q})$. The dielectric anisotropy of wurtzite GaN matters more. A static constant of roughly 10.1 to 10.4 along the axis, with 9.5 across it, raises the direction-averaged $\kappa$, and with it both shifts, by about 3 to 4%.

Carriers at $10^{16}$ cm⁻³ and 400 K are nondegenerate: their density is 0.003 of the band's effective density of states. Static Debye screening with wavevector $q_D=0.045p$, evaluated with $\varepsilon_\infty$, multiplies the coupling amplitude by $q^2/(q^2+q_D^2)$ and weakens the emission integral, which without screening gives $-\alpha\omega$, by 6.4% (about 5% if $\varepsilon_0$ is used in $q_D$). This probably overstates the effect, since the carriers' plasma frequency $q_D\sqrt{k_BT/m}$ is only about $0.04\omega$, too slow to follow the lattice.

GaN is also piezoelectric. If strain lowers the static interaction by a fraction $K^2$ through sound waves of speed $v$, the argument leading to (1) gives $|g_{\mathbf q}|^2=2\pi K^2v/(\varepsilon_0Vq)$. At zero temperature the static sum is then $-(2mK^2v/\pi\varepsilon_0)\ln(Q/q_c)$, a much weaker divergence. With rough values $K^2=0.03$ and $v=7$ km/s it is $-0.16$ meV at the $N=129$ cutoff. At finite temperature, sound waves with $vq\ll k_BT$ acquire a thermal factor of about $2k_BT/(vq)$. This adds a power of $1/q$ to the integrand, and the piezoelectric static sum then also diverges as $1/q_c$. At 400 K and the same cutoff it is about $-4$ meV.

A strong electric field sets a further limit. At 0.64 MV/cm the potential drop across $1/p$ equals one LO energy, and blocking junctions in GaN can exceed this field. The derivation above, which assumes a flat band, then no longer applies. Even at low field, $-41.7$ meV is the polar intraband part of one band edge. The zero-point change of the gap also includes the valence edge, interband and short-range coupling, and the Debye–Waller term. The numerical output below lists most of the values used here.

## Values computed for the example and the checks

```
input: mass 0.20 m_e, LO energy 92.0 meV
input: eps_inf 5.3, eps_0 9.5, cell 0.0228 nm^3
kappa 0.08342, alpha 0.4537 (dimensionless)
p_lo 0.6949 1/nm, 1/p_lo 1.439 nm
cube edge 0.2836 nm, Q 13.746 1/nm
full shift -alpha*omega -41.74 meV
full shift -0.001534 Ha
shift to Q, omega kept, q_c=0: -40.39 meV
q_c/p_lo | omega kept (meV) | omega dropped (meV)
1.00 | -19.53 | -25.23
0.30 | -32.65 | -87.22
0.10 | -37.75 | -264.36
0.03 | -39.60 | -884.34
0.01 | -40.13 | -2655.70
lattice sums: S4 16.532316, C -8.913633
grid N | L (nm) | omega kept (meV) | omega dropped (meV)
9 | 2.55 | -8.12 | -8.49
17 | 4.82 | -15.07 | -17.25
33 | 9.36 | -23.99 | -34.79
65 | 18.43 | -31.36 | -69.88
129 | 36.58 | -35.73 | -140.04
static slope, formula -3.8663 meV/nm
static slope, parabolic grid -3.8662 meV/nm
static slope, cosine grid -3.8669 meV/nm
effective q_c times L 4.7759
missing q=0 error, N=129, omega kept 4.66 meV
grid plus corrections, omega kept -41.769 meV
accidental equality (Q infinite): L 10.80 nm
frozen amplitude = kinetic energy: L 31.80 nm
two-mode frozen energy/second order there 0.535
temperature 400 K: LO occupation 0.0745
static thermal factor 2n+1 1.1490
hot shift, Q infinite -44.85 meV
hot half-width 3.11 meV
mean virtual phonon number 0.2268
fourth-order coefficient -0.0159, shift -0.301 meV
Kane band, gap 3.4 eV: shift change 14.8 %
masses 0.19/0.21 m_e: change, kept 0.75 %
same masses: change, dropped 1.53 %
carriers 1e+16 cm^-3 at 400 K: n/Nc 0.0029
static screening: q_D/p_lo 0.0453, shift change -6.4 %
field dropping one LO energy over 1/p_lo 0.639 MV/cm
piezo inputs: K^2 0.03, sound speed 7.0 km/s
static piezo shift at N=129 cutoff -0.163 meV
```
